# Counting Wrong Bonds at {110} Antiphase Boundaries in Cubic Silicon Carbide

**Q.** Every atom in cubic silicon carbide should have four neighbours of the other kind. What exactly is an antiphase boundary, and what do you assume about it?

**A.** Silicon occupies an fcc lattice with cubic lattice constant $a$. Carbon occupies a second fcc lattice, displaced from the first by $(a/4)(1,1,1)$. Together the two sets of sites form a diamond lattice. An antiphase boundary separates two domains that share these sites but have Si and C exchanged.

I take the ideal case: the boundary is a flat, abrupt cut that passes between atoms. Below it the crystal is as described; above it every Si is replaced by C and every C by Si. No site is vacant, no atom is added, and no atom changes its neighbours. A bond whose two atoms lie on the same side remains Si-C. A bond that crosses the cut has one end exchanged, so it becomes Si-Si or C-C. I call these wrong bonds.

**Q.** Exchanging all the atoms in half a crystal sounds artificial. How could a growing film do it?

**A.** It need not exchange anything. A domain turned by a quarter turn about the growth axis [001] is the same as an exchanged domain, apart from a shift. Take the turn

$$(x,y,z)\to(-y,x,z)$$

about a Si site, followed by the shift $(a/4)(1,1,1)$. The turn maps the fcc lattice onto itself, so the shift places all Si atoms on the former C sites. A carbon atom at $(a/4)(1,1,1)$ goes first to $(a/4)(-1,1,1)$ and then to

$$\frac a4(-1,1,1)+\frac a4(1,1,1)=\frac a2(0,1,1).$$

This is an fcc lattice vector, so carbon now occupies the former Si sites.

On a Si(001) substrate, the direction of the dangling bonds turns by 90° across a step one atomic layer high. A film that follows the substrate on both terraces can therefore start as two such domains, and a boundary forms where they meet. The match of sites is not exact in practice: the silicon step is about 0.136 nm high, while the layers of SiC are about 0.109 nm apart. The ideal boundary neglects this offset and any strain or defects that accommodate it.

**Q.** Suppose I count the wrong bonds. Why should that tell me anything about stoichiometry, which concerns atoms?

**A.** Because every atom has four bonds. Consider first a periodic crystal with any arrangement of Si and C on the diamond sites. Let $N_{\rm Si}$ and $N_{\rm C}$ be the numbers of atoms, and $N_{\rm SiSi}$, $N_{\rm CC}$ and $N_{\rm SiC}$ the numbers of bonds. Counting the bond ends on silicon, and then those on carbon, gives

$$4N_{\rm Si}=2N_{\rm SiSi}+N_{\rm SiC},$$

$$4N_{\rm C}=2N_{\rm CC}+N_{\rm SiC}.$$

The factor 2 appears because a Si-Si bond has two ends on silicon. Subtracting removes the Si-C bonds, and division by 4 leaves

$$N_{\rm Si}-N_{\rm C}=\frac{N_{\rm SiSi}-N_{\rm CC}}{2}.$$

Equal numbers of the two wrong bonds therefore mean equal numbers of atoms, and conversely.

**Q.** That concerns a whole periodic crystal. You want the composition of one boundary. Where does a boundary begin and end?

**A.** Assign a quarter of each atom to each of its four bonds. All atoms are then fully shared out. A Si-C bond holds a quarter of each element and has no excess. A Si-Si bond holds half a silicon atom, and a C-C bond half a carbon atom. The excess thus sits on the wrong bonds. With $n$ for the number of bonds per boundary area and $\Gamma$ for the excess of Si over C atoms per area,

$$\Gamma=\frac{n_{\rm SiSi}-n_{\rm CC}}{2}.$$

**Q.** You chose that sharing rule yourself. Could another way of drawing the limits give another excess?

**A.** A sharp limit could, since it may end on a Si layer or on a C layer. A definition without that defect weights each atom by a smooth function $W(z)$ of its height. Let $W$ be 1 at the boundary, with a flat maximum there, and fall to zero over a width $w$ much larger than the layer spacing. The excess is the sum of $+W$ over Si atoms and $-W$ over C atoms.

Written as a sum over bonds, a Si-C bond contributes

$$\frac14\left[W(z_{\rm Si})-W(z_{\rm C})\right]\approx-\frac14\,p\,W'(z_{\rm Si}),\qquad p=z_{\rm C}-z_{\rm Si}.$$

The four bonds of a silicon atom inside a domain point to the corners of a regular tetrahedron, so their four values of $p$ add to zero and this term cancels. The next term is of order $W''\sim1/w^2$. Summed over a number of layers proportional to $w$, it is at most of order $1/w$, so it vanishes for large $w$. Atoms beside the boundary lack some of their Si-C bonds, but there $W'$ tends to zero. What survives is $+\tfrac12$ for each Si-Si bond and $-\tfrac12$ for each C-C bond, the same as the sharing rule.

**Q.** Very well, bonds it is. Take the plane (110). Which atoms lie in its layers?

**A.** Measure heights by $x+y$ in units of $a/4$. The shortest fcc vectors, such as $(2,2,0)$, $(2,0,2)$ and $(2,-2,0)$ in these units, have heights 4, 2 and 0. All silicon atoms therefore lie at even heights, and each even height is occupied. The displacement $(1,1,1)$ to carbon has height 2, so carbon occupies the same layers.

The unit normal is $(1,1,0)/\sqrt2$. A height difference of 2 is therefore a distance

$$h=\frac{2}{\sqrt2}\,\frac a4=\frac{\sqrt2\,a}{4}.$$

There are four Si atoms in a volume $a^3$. One layer thus contains, per area,

$$\frac{4}{a^3}\,h=\frac{\sqrt2}{a^2}$$

silicon atoms and as many carbon atoms. Equivalently, the surface cell has area $a^2/\sqrt2$ and holds one atom of each kind.

**Q.** A mixed layer does not settle it. Silicon might send more bonds upward than carbon does.

**A.** The bond vectors decide that. From a silicon atom they are

$$\frac a4(1,1,1),\quad \frac a4(1,-1,-1),\quad \frac a4(-1,1,-1),\quad \frac a4(-1,-1,1).$$

Their components along the normal are

$$+h,\quad 0,\quad 0,\quad -h.$$

Silicon has one bond to the layer above, two within its own layer and one to the layer below. The bond vectors from carbon are the negatives of these. Reversing the signs of $+h,0,0,-h$ gives the same set, so carbon also has one bond up, two in its layer and one down.

**Q.** Then make the cut. What crosses it?

**A.** The cut lies between two neighbouring layers. No bond reaches further than one layer, so the crossing bonds are the upward bonds of the layer just below. Per surface cell there are two:

- The silicon atom below is bonded to a carbon atom above. The exchange turns the upper atom into silicon, which gives one Si-Si bond.
- The carbon atom below is bonded to a silicon atom above. The exchange turns the upper atom into carbon, which gives one C-C bond.

The in-layer bonds have both ends on one side and remain Si-C. Dividing by the cell area gives

$$n_{\rm SiSi}=n_{\rm CC}=\frac{\sqrt2}{a^2},\qquad \Gamma=\frac12\left(\frac{\sqrt2}{a^2}-\frac{\sqrt2}{a^2}\right)=0.$$

The ideal (110) boundary preserves stoichiometry. Each atom in the two layers facing the cut has one wrong bond and three Si-C bonds.

**Q.** Does it matter between which layers you cut, or which member of the {110} family you choose?

**A.** Neither matters. All (110) layers have the same composition and the same bonds up and down, so each gap gives the same count. For the other planes, use operations that preserve the set of four bond vectors and keep Si on Si sites. Cyclic permutation of $x,y,z$ takes (110) to (011) and (101). Reversing the signs of $y$ and $z$ takes (110) to $(1\bar10)$, and permutations of that plane supply the rest. A direct neighbour count on all six planes, at every distinct cut position, gave one Si-Si and one C-C bond per surface cell each time.

**Q.** Perhaps this has nothing to do with {110}. You exchange both elements, after all. Would not any flat boundary balance?

**A.** No. Consider (001). Its layers are pure, alternating between Si and C. Each silicon atom has two bonds up and two down, and the surface cell, of area $a^2/2$, contains one atom of a layer. If the layer below the cut is silicon, both crossing bonds become Si-Si. If it is carbon, both become C-C. The excess is

$$\Gamma_{001}=\pm\frac12\,\frac{2}{a^2/2}=\pm\frac{2}{a^2}.$$

On (111) the layers are again pure, but the gaps are unequal. One gap is crossed by a single bond per surface cell, the other by three. With the orientation used here, the first gives one Si-Si bond and the second three C-C bonds. Neither choice is balanced.

**Q.** Is there a rule that tells me which planes balance, without drawing each one?

**A.** Yes, for flat cuts on planes $(hkl)$ with integers that have no common factor. Let $D$ be the number of Si-Si bonds minus the number of C-C bonds per primitive surface cell. Two facts fix it.

First, the average of $D$ over all heights of the cut is zero. Let $g$ be the spacing between successive Si layers. Each such layer has one Si atom per primitive surface cell. A bond that rises by $p>0$ from silicon is crossed, on average, $p/g$ times per cell, and yields Si-Si. A bond with $p<0$ has carbon at its lower end. It is crossed $|p|/g$ times on average and yields C-C. Hence

$$\langle D\rangle=\sum_{p>0}\frac pg-\sum_{p<0}\frac{|p|}{g}=\frac1g\sum_{\rm bonds}p=0,$$

because the four bond vectors add to zero.

Second, $D$ changes when the cut moves past a layer. Suppose that it rises past an original Si layer. The atoms there had been exchanged to carbon and now become silicon again. Per surface cell $N_{\rm Si}-N_{\rm C}$ rises by 2, so $D$, which is twice the excess, rises by 4. Past an original C layer it falls by 4.

If silicon and carbon share their layers, these changes cancel. Then $D$ is constant, and since its average is zero, $D=0$. If the layers are separate, $D$ alternates between two values that differ by 4.

**Q.** And how do I see from $(hkl)$ whether the layers are shared?

**A.** Use the height $hx+ky+lz$, again with coordinates in units of $a/4$. The fcc lattice is generated by $(0,2,2)$, $(2,0,2)$ and $(2,2,0)$, with heights $2(k+l)$, $2(h+l)$ and $2(h+k)$. Carbon is displaced by the height $s=h+k+l$.

If all three indices are odd, the three sums in brackets are even. The Si layers are then 4 apart: a common factor larger than 2 in these sums would have to divide $2h$, $2k$ and $2l$, which is impossible for indices without a common factor. Since $s$ is odd, carbon lies between the silicon layers, one unit from one of them and three from the other. Let $D_+$ be the higher value and $D_+-4$ the lower. If the higher value occupies three of the four units, zero average requires

$$3D_++(D_+-4)=0,\qquad D_+=1,$$

so the values are $1$ and $-3$. If it occupies one unit,

$$D_++3(D_+-4)=0,\qquad D_+=3,$$

and they are $3$ and $-1$.

If the indices are not all odd, at least one bracketed sum is odd and the Si layers are 2 apart. For odd $s$ carbon lies midway, the two values have equal weight, and they are $\pm2$. For even $s$ the layers coincide and $D=0$.

A flat ideal boundary is therefore stoichiometric when $h+k+l$ is even, and not otherwise. The direct counts agree for all fourteen planes in the numerical output. For instance, (112) has two wrong bonds of each kind per surface cell, while (012) has one of one kind and three of the other.

**Q.** So {110} is not the only balanced choice. Does it at least have fewer wrong bonds than {112}?

**A.** Per area, yes. For (112) the Si layers are separated by 2 units of height, which is a distance $(2/\sqrt6)(a/4)=a/(2\sqrt6)$. A layer has $(4/a^3)\,a/(2\sqrt6)=2/(\sqrt6\,a^2)$ silicon atoms per area, hence that many surface cells. With two bonds of each kind per cell,

$$n_{\rm SiSi}^{112}=n_{\rm CC}^{112}=\frac{4}{\sqrt6\,a^2}=\frac{2}{\sqrt3}\,\frac{\sqrt2}{a^2}.$$

This exceeds the {110} density by the factor $2/\sqrt3\approx1.15$. It is a comparison of bond numbers. The energies would need a separate calculation.

**Q.** I could simulate a periodic cell with two (001) boundaries and find equal numbers of Si and C. Would that not contradict you?

**A.** It would show that the two boundaries cancel. In a cell with two surface cells per layer, the count gives four Si-Si bonds and no C-C bond at the lower wall, and no Si-Si bond and four C-C bonds at the upper wall. The excesses are $+2$ and $-2$ atoms. The total is balanced, but neither wall is. For {110} each wall balances alone.

**Q.** Give me numbers for a film. How many wrong bonds are we talking about?

**A.** Take 3C-SiC on Si(001) with the rough lattice constant $a=0.436$ nm. A {110} boundary can stand upright in this film, since (110) contains the direction [001]. Its density of Si-Si bonds is

$$n_{\rm SiSi}=\frac{\sqrt2}{(0.436\ {\rm nm})^2}=7.44\ {\rm nm^{-2}}=7.44\times10^{14}\ {\rm cm^{-2}},$$

and the density of C-C bonds is the same.

Let the film be $t=1000$ nm thick, and let the upright walls have a total trace length per film area of $\lambda=10^{-3}\ {\rm nm^{-1}}$, that is, one micrometre of trace in each square micrometre. The wall area per film area is $\lambda t=1$. There are thus 7.44 Si-Si bonds and as many C-C bonds beneath each square nanometre of film.

For their share of all bonds, note that a volume $a^3$ contains eight atoms and $8\times4/2=16$ bonds. The wrong bonds of both kinds per volume number $2\sqrt2\,\lambda/a^2$, so

$$\frac{2\sqrt2\,\lambda/a^2}{16/a^3}=\frac{\sqrt2\,a\lambda}{8}=7.7\times10^{-5}.$$

They are rare in the film as a whole but dense on the wall.

**Q.** A Si-Si bond is much longer than a C-C bond. Once the atoms relax, is your neat count still true?

**A.** It is true as long as the same atoms remain neighbours. I tested this in a valence-force model, whose elastic energy penalises departures of bond lengths and bond angles from their natural values. The inputs were rough natural lengths of 0.235 nm for Si-Si and 0.154 nm for C-C, against 0.189 nm for Si-C, and a chosen ratio of bending to stretching constants of 0.2, with the same constants for all three kinds of bond. The dimensions parallel to the wall were held at their bulk values; the one normal to it was free.

The relaxed wrong bonds are 0.231 nm and 0.157 nm long. The longest bond in the cell is 0.231 nm, while the shortest distance between atoms not bonded to each other is 0.279 nm. The network stays distinct, and it does so too for ratios of 0.1, 0.4 and 1. The lengths themselves depend on this ratio: at a ratio of 1 the wrong bonds are 0.222 nm and 0.161 nm long, so the values illustrate the model and do not predict the real bond lengths.

The computed expansion normal to the wall rounds to zero for these inputs. It should not be read as a general property of the boundary. Altering the natural length of either wrong bond by 0.005 nm shifts it by 0.002 to 0.003 nm, and raising the ratio of bending to stretching constants to 1 gives a contraction of about 0.001 nm. Giving each kind of bond its own rough constants, softer for Si-Si and stiffer for C-C, moves the results further: the Si-Si bond shortens to about 0.22 nm and the wall contracts by about 0.01 nm, while the network stays distinct. The bond count does not depend on any of this. The model also cannot show whether electrons would favour a rebonded boundary.

**Q.** Real boundaries wander. What happens to the exact zero then?

**A.** It survives only if the deviations balance. Suppose that 5% of the wall area consists of {001} facets, all with silicon excess. Such a facet has $2/a^2=10.5\ {\rm nm^{-2}}$ excess atoms, so the wall average is $0.05\times10.5=0.53\ {\rm nm^{-2}}$. Multiplying by $\lambda$ gives a film average of about $5.3\times10^{17}\ {\rm cm^{-3}}$. This neglects the extra wall area, about 5%, that flat facets add to the upright wall. It also neglects the facet edges, which can change the count noticeably when facets are only a few atomic layers wide.

For {111} facets the larger imbalance is three bonds per surface cell of area $\sqrt3a^2/4$, with magnitude

$$|\Gamma_{111}|=\frac12\,\frac{3}{\sqrt3a^2/4}=\frac{2\sqrt3}{a^2}=18.2\ {\rm nm^{-2}}.$$

The same 5% then gives $0.91\ {\rm nm^{-2}}$ of wall and $9.1\times10^{17}\ {\rm cm^{-3}}$ in the film. Cutting through the other {111} gap gives one third of this, with the opposite sign. The sign of the larger imbalance also depends on the facet: with the normal pointing into the exchanged domain, $(111)$ gives three C-C bonds and $(11\bar1)$ three Si-Si bonds, so the figure above requires facets of one type. Facets of opposite sign offset each other in the average, but they cancel fully only if their excesses, multiplied by their areas, are equal in size. Each facet keeps its local excess.

**Q.** Those last figures look like doping levels. Should a device engineer read them so?

**A.** No. They count surplus atoms of one element on regular sites. Silicon and carbon both have four valence electrons, so each atom can supply one electron to each of its four bonds, and a wrong bond receives two like any other. This electron count yields no donors or acceptors. It does not exclude electronic levels in the band gap, which bond counting cannot locate.

**Q.** How close is the example to a film that someone might grow?

**A.** Films of 3C-SiC about a micrometre thick can be grown on silicon. The trace density is a chosen value; the real one depends on the substrate steps and the growth conditions, and the number of wrong bonds scales in proportion to it. Heating matters little: with a rough expansion coefficient of $4.5\times10^{-6}\ {\rm K^{-1}}$, going from 300 K to a growth temperature of 1600 K lowers the bond density on the wall by 1.2%.

One assumption that a real film can easily violate is that of a flat, complete wall. The facet estimate shows how far a modest departure moves $\Gamma$: from zero to between 0.5 and 0.9 atoms per square nanometre, if all facets have the same sign and the larger {111} imbalance is taken. Vacancies, added atoms and impurities at the wall change its composition as well. The equality of Si-Si and C-C bonds is a property of the ideal {110} geometry. A measured excess would show that a given wall departs from that ideal, but a balanced composition would not prove that the wall has it, since other planes and cancelling facets can balance too.

## Computed values

```
lattice constant a (rough input): 0.436 nm
Si-C bond length: 0.1888 nm
(110) layer spacing: 0.1541 nm
(110) surface cell area: 0.1344 nm^2
bonds per atom up, in layer, down for (110): 1 2 1
(Si-Si, C-C) bonds per surface cell, all cut positions:
  plane (1, 1, 0) : [(1, 1)]
  plane (1, -1, 0) : [(1, 1)]
  plane (1, 0, 1) : [(1, 1)]
  plane (1, 0, -1) : [(1, 1)]
  plane (0, 1, 1) : [(1, 1)]
  plane (0, 1, -1) : [(1, 1)]
  plane (0, 0, 1) : [(0, 2), (2, 0)]
  plane (1, 1, 1) : [(0, 3), (1, 0)]
  plane (1, 1, 2) : [(2, 2)]
  plane (0, 1, 2) : [(1, 3), (3, 1)]
  plane (0, 1, 3) : [(3, 3)]
  plane (1, 1, 3) : [(1, 2), (3, 0)]
  plane (1, 2, 2) : [(2, 4), (3, 1)]
  plane (1, 2, 3) : [(3, 3)]
periodic (001) cell, (Si-Si, C-C) at lower wall: (4, 0) upper wall: (0, 4)
density of Si-Si bonds on (110) wall: 7.439 nm^-2 = 7.439e+14 cm^-2
density of C-C bonds on (110) wall: the same, by the count above
film thickness (chosen): 1000 nm
wall trace per film area (chosen): 1.0e-03 nm^-1
Si-Si bonds per film area: 7.439 nm^-2
wrong bonds as share of all bonds in film: 7.707e-05
natural Si-Si, C-C lengths (rough inputs): 0.235, 0.154 nm
relaxation model, bending/stretching ratio (chosen): 0.2
  relaxed mean Si-Si bond: 0.2309 nm
  relaxed mean C-C bond: 0.1565 nm
  longest bond: 0.2309 nm
  shortest non-bonded distance: 0.2795 nm
  expansion normal to each wall: 0.0000 nm
  ratio 0.1: longest bond 0.2327 nm, shortest non-bonded 0.2784 nm
  ratio 0.4: longest bond 0.2279 nm, shortest non-bonded 0.2812 nm
share of wall area in one-sign facets (chosen): 0.05
  facet (0, 0, 1): largest excess 10.52 nm^-2 of facet, 0.526 nm^-2 of wall
    film average of this excess: 5.26e+17 cm^-3
  facet (1, 1, 1): largest excess 18.22 nm^-2 of facet, 0.911 nm^-2 of wall
    film average of this excess: 9.11e+17 cm^-3
thermal expansion coefficient (rough): 4.5e-06 K^-1, from 300 K to 1600 K
  change of wrong-bond density: -1.16 percent
```
